# Inverse-Cumulative Sampling of the Bulk Polar-Optical Scattering Angle

## Result and assumptions

An electron of energy $E$ absorbs or emits one polar-optical phonon of energy $E_{ph}=\hbar\omega$ and leaves with energy $E'=E\pm E_{ph}>0$. The angle $\theta$ between its initial wavevector $\mathbf k$ and final wavevector $\mathbf k'$ is obtained from one random number $r$, uniform on $(0,1)$:

$$
\cos\theta=\frac{1+\xi-(1+2\xi)^r}{\xi},\qquad
\xi=\frac{2\sqrt{EE'}}{(\sqrt E-\sqrt{E'})^2}. \tag{1}
$$

The azimuth about $\mathbf k$ is uniform on $(0,2\pi)$. Here $r$ is the probability accumulated from the forward direction, so $r=0$ gives $\theta=0$ and $r=1$ gives $\theta=\pi$. Accumulating from the backward direction would replace $r$ by $1-r$.

Equation (1) holds in the following model. The valley is isotropic and parabolic, with energies measured from its minimum. The crystal is bulk, so all three components of wavevector are conserved. The longitudinal optical phonons have a single energy. The coupling is unscreened by free carriers, and the overlap of the cell-periodic Bloch functions is set to one. Scattering is treated by the golden rule, with sharp energy conservation.

## The coupling and its dependence on momentum transfer

Let the electron–phonon interaction be $\sum_{\mathbf q}(M_qe^{i\mathbf q\cdot\mathbf r}b_{\mathbf q}+\text{h.c.})$, where $b_{\mathbf q}$ removes a phonon. The size of $M_q$ follows from the force between two fixed electrons at $\mathbf r_1$ and $\mathbf r_2$. They drive each mode with amplitude $F=M_q(e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2})$. Completing the square gives

$$
E_{ph}b^\dagger b+Fb+F^*b^\dagger
=E_{ph}\Big(b^\dagger+\frac{F}{E_{ph}}\Big)\Big(b+\frac{F^*}{E_{ph}}\Big)-\frac{|F|^2}{E_{ph}}. \tag{2}
$$

The shifted operators describe an oscillator with the old spectrum, so the energy falls by $|F|^2/E_{ph}$. Since $|F|^2=|M_q|^2[2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)]$, the part that depends on separation is $-(2|M_q|^2/E_{ph})\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$.

Without lattice motion, the Coulomb repulsion is reduced by the high-frequency relative permittivity $\kappa_\infty$. With the lattice free to respond to fixed charges, it is reduced by the static value $\kappa_0$. In a crystal of volume $V$, the Fourier coefficients must therefore satisfy

$$
\frac{e^2}{\varepsilon_0\kappa_0Vq^2}
=\frac{e^2}{\varepsilon_0\kappa_\infty Vq^2}-\frac{2|M_q|^2}{E_{ph}}. \tag{3}
$$

Solving for the coupling,

$$
|M_q|^2=\frac{e^2E_{ph}\Delta}{2\varepsilon_0Vq^2},\qquad
\Delta=\frac1{\kappa_\infty}-\frac1{\kappa_0}. \tag{4}
$$

The factor $1/q^2$ shapes the angular law. The constant in front affects the rate but not the angle.

## From the golden rule to the angular density

Let $g=N$ for absorption and $g=N+1$ for emission, with $N$ the phonon occupation. The total rate is

$$
\Gamma=\frac{2\pi}{\hbar}\frac{V}{(2\pi)^3}
\int k'^2dk'\,d\mu\,d\phi\;g|M_q|^2\,
\delta\!\left(\frac{\hbar^2k'^2}{2m}-E'\right), \tag{5}
$$

where $\mu=\cos\theta$ and $d\mu\,d\phi$ is the element of solid angle. The delta function fixes the length of $\mathbf k'$. What remains depends on direction through

$$
q^2=|\mathbf k'-\mathbf k|^2=k^2+k'^2-2kk'\mu. \tag{6}
$$

This contains no azimuth, so $\phi$ is uniform, and the density in $\mu$ is proportional to $1/q^2$. With $k=\sqrt{2mE}/\hbar$ and the same relation for $k'$,

$$
\begin{aligned}
q^2&=\frac{2m}{\hbar^2}\left(E+E'-2\sqrt{EE'}\mu\right)\\
&=\frac{2m}{\hbar^2}\left[(\sqrt E-\sqrt{E'})^2+2\sqrt{EE'}(1-\mu)\right]\\
&=\frac{2m}{\hbar^2}(\sqrt E-\sqrt{E'})^2[1+\xi(1-\mu)].
\end{aligned} \tag{7}
$$

The second line adds and subtracts $2\sqrt{EE'}$. The third takes out the squared difference, which is allowed because $E\ne E'$. The prefactor does not depend on $\mu$ and cancels on normalization.

Put $u=1+\xi(1-\mu)$, so that $d\mu=-du/\xi$. The limits $\mu=-1$ and $\mu=1$ become $u=1+2\xi$ and $u=1$, and

$$
\int_{-1}^{1}\frac{d\mu}{1+\xi(1-\mu)}
=\frac1\xi\int_1^{1+2\xi}\frac{du}{u}
=\frac{\Lambda}{\xi},\qquad \Lambda=\ln(1+2\xi). \tag{8}
$$

The normalized density is therefore

$$
p(\mu)=\frac{\xi}{\Lambda[1+\xi(1-\mu)]}. \tag{9}
$$

It is largest at $\mu=1$. The density per unit angle is $p(\mu)\sin\theta$, which vanishes at $\theta=0$ because a narrow cone contains little solid angle.

The same integral gives the rate. From the definition of $\xi$,

$$
1+2\xi=\frac{(\sqrt E-\sqrt{E'})^2+4\sqrt{EE'}}{(\sqrt E-\sqrt{E'})^2}
=\left(\frac{k+k'}{k-k'}\right)^2. \tag{10}
$$

Direct integration of (6) gives $\int d\mu/q^2=\Lambda/(2kk')$. In (5) the azimuth contributes $2\pi$ and the radial integral contributes $mk'/\hbar^2$. Hence

$$
\begin{aligned}
\Gamma&=\frac{2\pi}{\hbar}\,\frac{1}{4\pi^2}\,
\frac{e^2E_{ph}\Delta g}{2\varepsilon_0}\,
\frac{mk'}{\hbar^2}\,\frac{\Lambda}{2kk'}\\
&=\frac{e^2\omega\Delta g\,m}{4\pi\varepsilon_0\hbar^2k}
\ln\frac{k+k'}{|k-k'|}.
\end{aligned} \tag{11}
$$

The last line uses $E_{ph}=\hbar\omega$ and $\Lambda/2=\ln[(k+k')/|k-k'|]$. The two rates decide how often each branch is chosen. Equation (1) is applied after that choice, with the corresponding $E'$.

## Inverting the cumulative probability

The probability of a cosine between $\mu$ and 1 follows from the substitution used in (8):

$$
r=\int_\mu^1p(x)\,dx
=\frac{\ln[1+\xi(1-\mu)]}{\ln(1+2\xi)}. \tag{12}
$$

This falls steadily from 1 at $\mu=-1$ to 0 at $\mu=1$, so each $r$ has one solution. Multiplying by the denominator and exponentiating,

$$
1+\xi(1-\mu)=(1+2\xi)^r, \tag{13}
$$

and solving for $\mu$ gives (1). To see that a uniform $r$ produces the required density, note that $p(\mu)=|dr/d\mu|$. An interval $d\mu$ is then hit with probability $|dr|=p(\mu)\,d\mu$. No trial angle is rejected.

Equation (13) has a simple form in momentum transfer. By (7), its left side is $q^2/q_{\min}^2$ with $q_{\min}=|k-k'|$. By (10), $1+2\xi=(q_{\max}/q_{\min})^2$ with $q_{\max}=k+k'$. Therefore

$$
q=q_{\min}^{\,1-r}q_{\max}^{\,r}. \tag{14}
$$

The logarithm of $q$ is uniformly distributed between its kinematic limits. At $r=1/2$,

$$
q_{\rm med}^2=q_{\min}q_{\max}=|k^2-k'^2|=\frac{2mE_{ph}}{\hbar^2}. \tag{15}
$$

In this parabolic model the median momentum transfer is the same at every allowed electron energy and for both branches. Let $k_>$ and $k_<$ be the larger and smaller of $k$ and $k'$. Setting $q^2=k_>^2-k_<^2$ in (6) gives $2k_<^2=2k_>k_<\mu$, and so

$$
\cos\theta_{\rm med}=\frac{k_<}{k_>}=\sqrt{\frac{\min(E,E')}{\max(E,E')}}. \tag{16}
$$

## Mean cosine and limiting cases

Let $a=(1+\xi)/\xi$. Then (9) becomes $p(\mu)=1/[\Lambda(a-\mu)]$. Writing $\mu/(a-\mu)=-1+a/(a-\mu)$ and integrating,

$$
\langle\mu\rangle=\frac{-2+a\Lambda}{\Lambda}=a-\frac2\Lambda. \tag{17}
$$

Multiplying the same identity by $\mu$ gives $\mu^2/(a-\mu)=-\mu+a\mu/(a-\mu)$. The first term is odd and integrates to zero, so $\langle\mu^2\rangle=a\langle\mu\rangle$.

**Near threshold.** When an electron emits a phonon and is left almost at rest, $E'\ll E$ and $\xi\simeq2\sqrt{E'/E}$ is small. The binomial expansion $(1+2\xi)^r=1+2r\xi-2r(1-r)\xi^2+\cdots$ turns (1) into

$$
\cos\theta=1-2r+2r(1-r)\xi+O(\xi^2). \tag{18}
$$

The leading term is isotropic scattering. Averaging over $r$ gives $\langle\mu\rangle\simeq\xi/3$, because $\int_0^1r(1-r)dr=1/6$. The limit also applies to absorption by an electron initially almost at rest. Physically, if one wavevector is very short, $q$ hardly changes with angle.

**High energy.** For $E\gg E_{ph}$, use $\sqrt E-\sqrt{E'}=(E-E')/(\sqrt E+\sqrt{E'})$ to write

$$
\xi=\frac{2\sqrt{EE'}(\sqrt E+\sqrt{E'})^2}{E_{ph}^2}
\simeq\frac{8E^2}{E_{ph}^2}. \tag{19}
$$

Equation (16) then gives $\theta_{\rm med}\simeq\sqrt{E_{ph}/E}$, while (17) gives $1-\langle\mu\rangle\simeq2/\ln(2\xi)$. The median angle shrinks as a power of energy, but the mean cosine approaches one logarithmically. Large-angle events remain important to momentum loss even when most deflections are small.

**Equal energies.** At fixed $k$, letting $k'\to k$ makes $q_{\min}\to0$, and the logarithm in (11) diverges. At $E=E'$ the unscreened density cannot be normalized. For any fixed $r<1$, (1) tends to $\theta=0$ in this limit. An elastic approximation therefore needs a cutoff, such as screening, to give a finite total rate or a density that can be sampled. The momentum-relaxation integral needs none: with $q^2=2k^2(1-\mu)$, $\int(1-\mu)\,d\mu/q^2=1/k^2$.

## Use in a simulation

For small $\xi$, the numerator of (1) is a small difference of numbers near one. A form that avoids this loss of digits is

$$
w=1-\cos\theta=\frac{\operatorname{expm1}[r\operatorname{log1p}(2\xi)]}{\xi}, \tag{20}
$$

where $\operatorname{expm1}(x)=e^x-1$ and $\operatorname{log1p}(x)=\ln(1+x)$ are evaluated without cancellation. At $\xi=0$, set $w=2r$. The sine follows from $\sin^2\theta=(1-\cos\theta)(1+\cos\theta)=w(2-w)$. The first form in (19) likewise avoids subtracting two close square roots.

The angle is measured from the old direction $\hat{\mathbf k}$, not from a laboratory axis. Choose a fixed unit vector $\hat{\mathbf z}$ not parallel to $\hat{\mathbf k}$, and set $\mathbf e_1=\hat{\mathbf z}\times\hat{\mathbf k}/|\hat{\mathbf z}\times\hat{\mathbf k}|$ and $\mathbf e_2=\hat{\mathbf k}\times\mathbf e_1$. With a second random number fixing $\phi$,

$$
\mathbf k'=k'\left[\hat{\mathbf k}\cos\theta+
\sin\theta(\mathbf e_1\cos\phi+\mathbf e_2\sin\phi)\right]. \tag{21}
$$

The three unit vectors are orthogonal, so $\mathbf k'$ has length $k'$ and makes the angle $\theta$ with $\mathbf k$.

## Nonparabolic bands

A two-level model shows what survives when the band is not parabolic. Take an $s$-like state at energy zero and a $p$-like state, directed along $\hat{\mathbf k}$, at $-E_g$. Let $\Pi k$ couple them, and neglect spin-orbit splitting and the free-electron kinetic term. The eigenvalue condition is $E(E+E_g)=\Pi^2k^2$. Matching the mass at small $k$ requires $\Pi^2=\hbar^2E_g/2m$, so

$$
\gamma(E)\equiv E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha=\frac1{E_g}. \tag{22}
$$

If the overlap is still set to one, (6) and the angular steps written in $k$ and $k'$ survive. The rate (11), with $k$ and $k'$ taken from (22), gains a factor $1+2\alpha E'$ from the larger density of final states. The sampling rule is (1) with $E,E'$ replaced by $\gamma(E),\gamma(E')$. The constant median in (15) is lost, because $\gamma(E)-\gamma(E')=(E-E')[1+\alpha(E+E')]$.

The overlap adds an angular factor. Let $s$ and $c$ be the amplitudes of the $s$-like and $p$-like states. The first row of the eigenvalue equation gives $c/s=E/(\Pi k)$, hence $c^2/s^2=\alpha E/(1+\alpha E)$. Normalization gives $s^2=(1+\alpha E)/(1+2\alpha E)$ and $c^2=\alpha E/(1+2\alpha E)$. The two $p$-like states point along $\hat{\mathbf k}$ and $\hat{\mathbf k}'$, so their overlap is $\mu$, and

$$
(ss'+cc'\mu)^2=\frac{(A+B\mu)^2}{(1+2\alpha E)(1+2\alpha E')}, \tag{23}
$$

with $A=\sqrt{(1+\alpha E)(1+\alpha E')}$ and $B=\alpha\sqrt{EE'}$. Since $A>B>0$, this factor is greatest at $\mu=1$. One draws $\mu$ from the nonparabolic form of (1) and accepts it with probability $[(A+B\mu)/(A+B)]^2$. Otherwise one draws again. Accepted values have the product of the two densities. Redrawing fixes only the angle. The rate of each branch must also be multiplied by the average of (23) over the $1/q^2$ density.

## Worked example

Take $m=0.067\,m_e$, $E_{ph}=0.036$ eV, $\kappa_\infty=10.9$, $\kappa_0=12.9$ and $E_g=1.42$ eV, rough typical values for the $\Gamma$ valley of GaAs. At 300 K, the Bose–Einstein formula gives $N=0.331$. Let $E=0.200$ eV and $r=0.30$.

For emission, $E'=0.164$ eV, and (1) gives $\xi=202.97$. Then $(1+2\xi)^r=406.94^{0.30}=6.065$, and

$$
\cos\theta=1-\frac{6.065-1}{202.97}=0.9750,\qquad \theta=12.8^\circ.
$$

For absorption, $E'=0.236$ eV and $\xi=291.86$, so $\cos\theta=1-(6.762-1)/291.86=0.9803$ and $\theta=11.4^\circ$.

The wavevectors are $k=0.593$ nm$^{-1}$ and, after emission, $k'=0.537$ nm$^{-1}$. The momentum transfer thus ranges from 0.056 to 1.130 nm$^{-1}$, a factor of about twenty. Its median is 0.252 nm$^{-1}$ for both branches, but the median angles are $25.1^\circ$ for emission and $23.0^\circ$ for absorption. The mean cosines are 0.672 and 0.690. For emission, half the events deflect by less than $25.1^\circ$, yet the mean cosine is well below $\cos25.1^\circ=0.906$. The difference comes from the broad tail at large angles.

Equation (11) gives $6.64\times10^{12}$ s$^{-1}$ for emission and $1.75\times10^{12}$ s$^{-1}$ for absorption. Emission therefore makes up 79% of these events. At 400 K, with the other parameters fixed, its share is 73%. The angular law within each branch is unchanged, because temperature does not enter (1).

## What the model leaves out

The following estimates concern the emission branch, with mean cosines found by Gauss–Legendre integration where no closed form was given.

Nonparabolicity lowers $\xi$ to 163.7 and raises the angle at $r=0.30$ to $13.7^\circ$. The mean cosine falls from 0.672 to 0.661. Including the overlap raises it to 0.707, since (23) favours forward scattering. On average 93% of trial angles are accepted, and the overlap lowers the rate by a factor 0.93. These figures belong to the two-level model. Including the free-electron term and a spin-orbit splitting of 0.34 eV moves the two means to 0.663 and 0.704 when the Kane energy $2m_e\Pi^2/\hbar^2$ is fitted to the mass (21 eV). Taking 28.8 eV instead, with remote bands restoring the mass, gives 0.659 and 0.715 and a rate factor of 0.92, so the third digit depends on the band model.

A static model of screening gives a larger change, but its assumption fails here. For $10^{17}$ electrons per cm$^3$, the Debye wavevector $q_s=\sqrt{e^2n/(\varepsilon_0\kappa_0k_BT)}$ is 0.074 nm$^{-1}$, larger than $q_{\min}$ (Fermi statistics lower it to 0.071 nm$^{-1}$ at this density). Dividing the coupling amplitude by $1+q_s^2/q^2$ replaces $1/q^2$ by $q^2/(q^2+q_s^2)^2$. In the parabolic model the mean cosine then drops to 0.57 and the rate to 73% of its unscreened value. With $\kappa_\infty$ in place of $\kappa_0$ as the background permittivity, these figures become $q_s=0.080$ nm$^{-1}$, 0.55 and 70%. This is a sensitivity estimate. The plasma energy $\hbar\sqrt{ne^2/(\varepsilon_0\kappa_\infty m)}$ is 13.7 meV, below the phonon energy, so the carriers do not follow the long-wavelength phonon field as a static response assumes. In the long-wavelength limit, their response at the phonon frequency multiplies $\kappa_\infty$ by $1-(13.74/36)^2=0.85$, which strengthens the coupling instead of weakening it. That limit covers only the small-$q$ end of the range, since by (15) the recoil energy $\hbar^2q^2/2m$ already equals $E_{ph}$ at the median $q$. The static figures therefore do not establish even the sign of the correction. Dividing the coupling instead by the random-phase response of a Boltzmann gas, taken at the phonon frequency for each $q$ and neglecting any shift of the phonon energy, gives, on the background $\kappa_\infty$, a mean cosine of 0.71 and a rate 11% above the unscreened value. Letting the phonon shift and damp changes these to 0.70 and 10%. These figures do not settle the sign either, because the phonon line interferes with the carriers' pair excitations. Assigning that interference to the phonon, for energy losses between 24 and 60 meV, gives about 0.65 and a rate 7% below the unscreened value.

Two quantum effects blur the sharp kinematics. The summed rates correspond to an energy width $\hbar\Gamma_{\rm tot}=5.5$ meV. Moving $E'$ down or up by half this width changes the mean cosine to 0.664 or 0.681. The final state has a similar width, 5.7 meV, so the transition is blurred by about 11 meV, and the same estimate then gives 0.655 or 0.690. These are one-sided shifts, and they largely cancel in an average: over a line of 11 meV full width the mean cosine moves only from 0.672 to 0.673 (Gaussian) or 0.677 (Lorentzian). These widths count polar-phonon events only. With $10^{17}$ ionized donors per cm$^3$, a Brooks–Herring estimate adds a comparable rate, about $6.5\times10^{12}$ s$^{-1}$ at 0.2 eV, made up mostly of small deflections ($\langle1-\mu\rangle\approx0.04$), or 4 to 5 meV in each width. The carriers themselves add more: with $10^{17}$ electrons per cm$^3$, a random-phase estimate of phonon, plasmon and pair excitation together, without exchange, gives an inelastic width of about 17 meV in place of 5.5 meV, so each width then exceeds 20 meV. In an electric field $\mathcal E$ of 10 kV/cm, an electron's wavevector changes by $e\mathcal E/E_{ph}=0.028$ nm$^{-1}$ during the time $1/\omega$, taken here as a rough duration of the collision. If the field is perpendicular to $\mathbf k$, this turns the wavevector by about $0.028/0.593=0.047$ rad, or $2.7^\circ$, but $\mathbf k'$ shifts by the same vector $\Delta\mathbf k$, so for $\Delta\mathbf k$ in the scattering plane the angle between the two changes, to first order, by $\Delta k\,|\cos\theta/k'-1/k|$. This is 0.005 rad, or $0.3^\circ$, near the forward direction and vanishes at the median emission angle, but it grows to $2.7^\circ$ at $\theta=90^\circ$ and to about $5.6^\circ$ near backscattering. For a field along $\mathbf k$ the first-order change is $\Delta k\sin\theta/k'$, and the angle changes by about $1.2^\circ$ at the median emission angle and $3^\circ$ at $90^\circ$. The field also blurs energy conservation: the energy difference between the two states drifts by $\hbar^2\mathbf q\cdot\Delta\mathbf k/m$. For a field perpendicular to $\mathbf k$ this is up to about 7 meV at the median emission angle and 17 meV at $90^\circ$. For a field along $\mathbf q$ near backscattering it approaches the phonon energy itself.

Final-state blocking is small for a nondegenerate equilibrium gas at this density. The estimate $(n/N_c)e^{-E'/k_BT}$, with $N_c=2(mk_BT/2\pi\hbar^2)^{3/2}$, is $4\times10^{-4}$. The L valleys lie roughly 0.29 eV above the $\Gamma$ minimum. The absorption final state is 0.054 eV below them, but a simulation reaching higher energies must include intervalley transfer. A field of 10 kV/cm is such a case: acting along $\mathbf k$ for one mean time between polar-phonon events, $1/\Gamma_{\rm tot}=0.12$ ps, it adds about 0.14 eV in the parabolic band, more than the 0.09 eV between the initial state and the L valleys.

In a real III–V channel, the bulk assumption may fail first. For hard walls a distance $L$ apart and a parabolic band, the two lowest subbands are separated by $3\pi^2\hbar^2/(2mL^2)$. This is 168 meV at 10 nm and 1.7 meV at 100 nm, compared with $k_BT=26$ meV. At 10 nm the electron has resolved subbands, and the scattering must be calculated within and between them. These spacings show that (1) is then inapplicable, but they do not give the corrected angle. The small lowest spacing at 100 nm does not by itself establish the bulk limit: near 0.2 eV adjacent subbands are about 21 meV apart (17 to 18 meV with the band (22)), and $\pi/L=0.031$ nm$^{-1}$ is more than half of $q_{\min}$. Silicon and germanium present a different case: their optical phonons carry no first-order dipole, so this polar mechanism is absent.
